Dear colleague,

The life of your copper pellets can be worked out with two thin reactive sheets inside a sphere. The pair gives the same time as a continuously reacting pellet, for any conversion you choose.

**What is assumed**

The pellet is a porous sphere of fixed radius R. It takes up ρ moles of O₂ per unit of pellet volume, and X is the fraction of this capacity already used. I take the reaction as 2 Cu + O₂ → 2 CuO, so ρ is half the molar concentration of oxidisable copper.

Oxygen crosses the reacted shell with an effective diffusivity D, defined as flux per total area divided by the gradient of the gas concentration in the pores. The gas at the outer surface is held at the O₂ concentration c. Reaction is fast and irreversible, so the concentration is zero where copper is being consumed. The diffusion profile is steady at each instant, and gas stored in the pores is left out of the balance.

The general statement to be compared is

t(X) = [ρR²/(6Dc)] · [1 − 3(1 − X)^(2/3) + 2(1 − X)].

**One sheet**

Put a thin absorbing sheet at radius a in a porous sphere that is otherwise inert. Steady diffusion between a and R gives the profile

c(r) = c · (1/a − 1/r)/(1/a − 1/R),

and the inward flow, in moles per time, is

J = 4πDc/(1/a − 1/R).

Let the sheet stand for a layer of thickness w, with the capacity N = 4πa²ρw. It fills in the time

N/J = (ρw/(Dc)) · (a − a²/R).

**Two sheets**

Choose the conversion X you want to reach. In the real geometry the unreacted core then has radius yR, with y = (1 − X)^(1/3). The reacted shell has mean radius m = (1 + y)R/2 and half-thickness h = (1 − y)R/2.

Replace this shell by two sheets, each standing for a thickness h, at m + d and m − d. Their joint capacity must equal that of the shell:

4πρh[(m + d)² + (m − d)²] = 4πρ ∫ r² dr, from m − h to m + h.

The left side is 8πρh(m² + d²) and the right side is 8πρh(m² + h²/3). Hence d = h/√3. Capacity alone has fixed the positions, and no time has been used.

The outer sheet fills first, because it holds the concentration at zero and nothing passes inward. Once full, it lets gas through and the inner sheet begins to fill. The two times add:

t = (ρ/(Dc)) · [2hm − 2h(m² + h²/3)/R].

Now 2hm = R²(1 − y²)/2, and 2h(m² + h²/3) = R³(1 − y³)/3. Therefore

t = (ρR²/(Dc)) · [(1 − y²)/2 − (1 − y³)/3]
  = [ρR²/(6Dc)] · (1 − 3y² + 2y³).

With y³ = 1 − X this is the general statement, term by term.

**Why the agreement is exact**

In the continuous pellet every layer of thickness dr fills by the one-sheet rule, so

t = (ρ/(Dc)) ∫ (r − r²/R) dr, from yR to R.

The integrand contains r and r² and no higher power. The symmetric pair reproduces the integral of r by its symmetry and the integral of r² by its capacity.

A single sheet standing for the whole thickness 2h does not manage both. Capacity would put it at √(m² + h²/3), which is larger than m, and the time would come out too long. For complete conversion the excess is a factor 2(√3 − 1) = 1.46. Under this layer rule, two sheets are the smallest number that works.

**Complete conversion**

For X = 1 the sheets sit at R(1/2 ± 1/(2√3)), that is at 0.789 R and 0.211 R. The outer one carries the fraction 1/2 + √3/4 = 0.933 of the capacity, the inner one 0.0670. Yet each takes the same time, ρR²/(12Dc). The small inner load must be fed through a longer path that narrows towards the centre. When the outer sheet is full, the uptake rate drops by the factor 7 + 4√3 = 13.9.

**Numbers for a model pellet**

Take nitrogen with 10 parts per million of O₂ by mole, at 500 kPa total pressure and 400 K. The ideal gas law gives c = xp/(R_g T) = 0.00150 mol/m³, where x is the O₂ mole fraction, p the total pressure and R_g the gas constant.

The pellet radius is 1.5 mm. I assume 8000 mol/m³ of oxidisable copper, hence ρ = 4000 mol/m³, and an assumed effective diffusivity D = 1.0 × 10⁻⁶ m²/s. The times below belong to this model pellet.

The pores can hold at most the fraction c/ρ = 3.8 × 10⁻⁷ of the pellet's capacity, since their concentration nowhere exceeds c.

For each target conversion I place a fresh pair of sheets by the rule above:

X = 1/2
Sheet radii: 1.43 mm and 1.26 mm.
Filling times: 0.298 days, then 0.974 days.
Two-sheet total: 1.27 days. General statement: 1.27 days.

X = 7/8
Sheet radii: 1.34 mm and 0.908 mm.
Filling times: 1.64 days, then 4.14 days.
Two-sheet total: 5.77 days. General statement: 5.77 days.

X = 1
Sheet radii: 1.18 mm and 0.317 mm.
Filling times: 5.77 days, then 5.77 days.
Two-sheet total: 11.5 days. General statement: 11.5 days.

**How to read the comparison**

The agreement concerns the moment when the chosen conversion is reached. A pair built for X = 1 does not follow the continuous pellet all the way there. At half of the full life its outer sheet has just filled, so its conversion is 0.933. The continuous pellet then satisfies 1 − 3y² + 2y³ = 1/2, which gives y = 1/2 and X = 7/8. A pair built for X = 7/8 finishes at that same moment, as the second case shows.

**What this means for your pellets**

Under the stated premises, the last eighth of the capacity costs half of the full life. If you exchange the pellets at half life, you give up 1/8 of their capacity.

At fixed ρ, D and c, doubling the radius makes the full life four times as long. At fixed pellet properties, doubling the oxygen concentration at the surface halves it. To extract D from a measured time t at a known conversion X, use

D = [ρR²/(6ct)] · [1 − 3(1 − X)^(2/3) + 2(1 − X)].

Best regards